# Central strain of a mismatched dot from periodic valence-force boxes: verification in Python

```python
"""Central strain of a misfitting dot in periodic boxes, by valence forces.

Result under test: e(V) = e_inf + A/V + higher orders, with
  A_fixed = M p S / 3   and   A_free = M p (S + 1/B) / 3.
e: central bond length / unstrained dot bond length - 1; V: box volume;
p: elastic dipole of the dot; M: change of e per applied uniform strain;
B: matrix bulk modulus; S: periodic sum minus isolated integral of the
volume-strain response g(direction) of the cubic matrix.
Fixed box: zero mean strain. Free box: zero mean stress.
Internal units: nm and eV. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy import fft as sfft

EV_NM2 = 1e-18 / const.e            # 1 N/m in eV/nm^2
GPA = const.e * 1e18                # 1 eV/nm^3 in GPa
# lattice constant (nm), bond stretching and bond bending constants (eV/nm^2)
MATRIX = np.array([0.565, 41.0 * EV_NM2, 9.0 * EV_NM2])
DOT = np.array([0.606, 35.0 * EV_NM2, 5.5 * EV_NM2])
RADIUS = 1.3
A0 = MATRIX[0]
FCC = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]])
SHIFT = -FCC
BONDS = A0 / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
FOUR = np.arange(4)


def elastic(material):
    """Cubic constants C11, C12, C44 and bulk modulus in eV/nm^3."""
    a, alpha, beta = material
    d = a * np.sqrt(3) / 4
    total = np.sqrt(3) * (3 * alpha + beta) / (4 * d)
    diff = np.sqrt(3) * beta / d
    c44 = np.sqrt(3) * alpha * beta / (d * (alpha + beta))
    return (total + 2 * diff) / 3, (total - diff) / 3, c44, total / 3


C11, C12, C44, BULK = elastic(MATRIX)
BULK_DOT = elastic(DOT)[3]


def springs(d, alpha, beta):
    """Spring matrix and target dot products for the four bonds of each atom."""
    dd = d[:, :, None] * d[:, None, :]
    k = 3 * np.sqrt(beta[:, :, None] * beta[:, None, :]) / (8 * dd)
    k[:, FOUR, FOUR] = 3 * alpha / (8 * d**2)
    return k, dd * (np.eye(4) * 4 / 3 - 1 / 3)


class Crystal:
    def __init__(self, cells, radius, dot=DOT):
        self.cells = n = cells
        self.volume = (n * A0)**3
        grid = np.stack(np.meshgrid(*[np.arange(n)] * 3, indexing="ij"), -1)
        half = (2 * grid.reshape(-1, 1, 3) + FCC).reshape(-1, 3)
        table = np.zeros((2 * n,) * 3, dtype=int)
        table[tuple(half.T)] = np.arange(len(half))

        def look(h):
            return table[tuple(np.moveaxis(h % (2 * n), -1, 0))]

        self.anion_of = look(half[:, None] + SHIFT)
        self.cation_of = look(half[:, None] - SHIFT)
        distance = np.linalg.norm((half + n) % (2 * n) - n, axis=1) * A0 / 2
        inside = distance < radius
        self.dot_cations = int(inside.sum())
        a, alpha, beta = np.where(inside[:, None], dot, MATRIX).T
        d = a * np.sqrt(3) / 4
        self.central_bond = d[0]
        own = [np.repeat(v[:, None], 4, axis=1) for v in (d, alpha, beta)]
        shared = [v[self.cation_of] for v in (d, alpha, beta)]
        k1, t1 = springs(*own)
        k2, t2 = springs(*shared)
        self.k = np.concatenate([k1, k2])
        self.target = np.concatenate([t1, t2])
        self.size = 24 * n**3

    def bonds(self, x):
        u = x[:-1].reshape(-1, 2, 4, 3)
        cation, anion = u[:, 0].reshape(-1, 3), u[:, 1].reshape(-1, 3)
        return (1 + x[-1]) * BONDS + anion[self.anion_of] - cation[:, None]

    def energy_gradient(self, x):
        """x holds the periodic displacements and, last, the box strain."""
        b = self.bonds(x)
        n = len(b)
        both = np.concatenate([b, b[self.cation_of, FOUR]])
        misfit = both @ both.transpose(0, 2, 1) - self.target
        km = self.k * misfit
        energy = 0.5 * np.sum(km * misfit)
        part = 2 * km @ both
        gb = part[:n] + part[n:][self.anion_of, FOUR]
        g = np.empty((self.cells**3, 2, 4, 3))
        g[:, 0] = -gb.sum(1).reshape(-1, 4, 3)
        g[:, 1] = gb[self.cation_of, FOUR].sum(1).reshape(-1, 4, 3)
        return energy, np.append(g.ravel(), np.sum(gb * BONDS))

    def central_strain(self, x):
        length = np.linalg.norm(self.bonds(x)[0], axis=1)
        assert np.ptp(length) < 1e-6        # four equal bonds by symmetry
        return length.mean() / self.central_bond - 1


def force_constants():
    """Force constants of the perfect matrix, by differences of the gradient."""
    c = Crystal(4, 0.0)
    h = 1e-5
    phi = np.zeros((64, 24, 24))
    for j in range(24):
        x = np.zeros(c.size + 1)
        x[j] = h
        up = c.energy_gradient(x)[1][:-1]
        x[j] = -h
        down = c.energy_gradient(x)[1][:-1]
        phi[:, :, j] = ((up - down) / (2 * h)).reshape(64, 24)
    return phi.reshape(4, 4, 4, 24, 24)


PHI = force_constants()
OFFSETS = [(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1) for k in (-1, 0, 1)]
INVERSES = {}


def inverse_stiffness(n):
    if n not in INVERSES:
        big = np.zeros((n, n, n, 24, 24))
        for o in OFFSETS:
            big[o] = PHI[o]
        dyn = sfft.rfftn(big, axes=(0, 1, 2))
        uniform = dyn[0, 0, 0].real.copy()
        dyn[0, 0, 0] = np.eye(24)
        inv = np.linalg.inv(dyn)
        inv[0, 0, 0] = np.linalg.pinv((uniform + uniform.T) / 2, rcond=1e-6)
        INVERSES[n] = inv
    return INVERSES[n]


def relax(c, free=False, eta=0.0, start=None):
    """Preconditioned limited-memory quasi-Newton relaxation."""
    n = c.cells
    inv = inverse_stiffness(n)
    x = np.zeros(c.size + 1) if start is None else start.copy()
    x[-1] = eta
    g = c.energy_gradient(x)[1]
    pairs, first = [], None
    for iteration in range(150):
        q, weights = g.copy(), []
        for s, y, rho in reversed(pairs):
            w = rho * (s @ q)
            weights.append(w)
            q -= w * y
        f = sfft.rfftn(q[:-1].reshape(n, n, n, 24), axes=(0, 1, 2))
        f = (inv @ f[..., None])[..., 0]
        u = sfft.irfftn(f, s=(n, n, n), axes=(0, 1, 2))
        box = q[-1] / (9 * BULK * c.volume) if free else 0.0
        step = np.append(u.ravel(), box)
        for (s, y, rho), w in zip(pairs, reversed(weights)):
            step += s * (w - rho * (y @ step))
        decrement = g @ step
        assert decrement > 0
        if first is None:
            first = decrement
        if decrement < 1e-14 * first:
            return x, c.central_strain(x), -g[-1] / 3, iteration
        x = x - step
        new = c.energy_gradient(x)[1]
        y = new - g
        if -(step @ y) > 0:
            pairs = (pairs + [(-step, y, -1 / (step @ y))])[-8:]
        g = new
    raise AssertionError("relaxation did not converge")


def response(v):
    """Volume-strain response g along directions v of the cubic continuum."""
    n2 = v**2 / np.sum(v**2, axis=-1, keepdims=True)
    q = np.sum(n2 / (C44 + (C11 - C12 - 2 * C44) * n2), axis=-1)
    return q / (1 + (C12 + C44) * q)


# --- gradient against energy differences, box strain included
rng = np.random.default_rng(3)
small = Crystal(4, 0.6)
x = np.append(0.01 * rng.standard_normal(small.size), 0.01)
way = np.append(rng.standard_normal(small.size), 0.5)
h = 1e-6
slope = (small.energy_gradient(x + h * way)[0]
         - small.energy_gradient(x - h * way)[0]) / (2 * h)
exact_slope = small.energy_gradient(x)[1] @ way
assert abs(slope - exact_slope) < 1e-5 * np.linalg.norm(
    small.energy_gradient(x)[1])

# --- elastic constants against the long-wave response of the atoms
tau = np.concatenate([FCC / 2, FCC / 2 + 0.25]) * A0
elastic_error = 0.0
for v in np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1], [1, 2, 4]], dtype=float):
    k = 0.05 / A0 * v / np.linalg.norm(v)
    dyn = sum(PHI[o] * np.exp(-1j * A0 * (k @ np.array(o))) for o in OFFSETS)
    wave = np.kron(np.exp(1j * tau @ k)[:, None], np.eye(3))
    green = wave.conj().T @ np.linalg.solve(dyn, wave) / 64
    atomic = (k @ green @ k).real * A0**3
    elastic_error = max(elastic_error, abs(atomic / response(v) - 1))
assert elastic_error < 3e-3

# --- pressure derivative of the bulk modulus of the valence-force crystal
perfect = Crystal(3, 0.0)


def pressure(eta):
    x = np.zeros(perfect.size + 1)
    x[-1] = eta
    return -perfect.energy_gradient(x)[1][-1] / (
        3 * (1 + eta)**2 * perfect.volume)


h = 1e-3
b_up = -(1 + h) / 3 * (pressure(2 * h) - pressure(0)) / (2 * h)
b_down = -(1 - h) / 3 * (pressure(0) - pressure(-2 * h)) / (2 * h)
b_prime = (b_up - b_down) / (pressure(h) - pressure(-h))
assert abs(b_up / BULK - 1) < 1e-3 and abs(b_prime) < 0.01

# --- image sum S, with the linear error in the damping removed
z, wz = np.polynomial.legendre.leggauss(64)
az = 2 * np.pi * np.arange(128) / 128
rho = np.sqrt(1 - z**2)[:, None]
sphere = np.stack([rho * np.cos(az), rho * np.sin(az),
                   z[:, None] + 0 * az], -1)
g_mean = np.sum(wz[:, None] * response(sphere)) / (2 * 128)
r = np.arange(-24, 25)
pts = np.stack(np.meshgrid(r, r, r, indexing="ij"), -1).reshape(-1, 3)
pts = pts[np.any(pts != 0, axis=1)].astype(float)
excess, n2 = response(pts) - g_mean, np.sum(pts**2, axis=1)
damped = [np.sum(excess * np.exp(-s * n2)) for s in (0.05, 0.1)]
S = -g_mean + 2 * damped[0] - damped[1]

# --- relax the dot in all boxes
sizes = np.array([8, 10, 12, 14, 18])
fixed, free, dipoles, counts = [], [], [], []
for n in sizes:
    c = Crystal(int(n), RADIUS)
    _, e, p, it = relax(c)
    fixed.append(e)
    dipoles.append(p)
    counts.append(it)
    free.append(relax(c, free=True)[1])
fixed, free = np.array(fixed), np.array(free)
volumes = (sizes * A0)**3
dot_cations = c.dot_cations

# --- a random start must reach the same state
c8 = Crystal(8, RADIUS)
start = np.append(0.003 * rng.standard_normal(c8.size), 0.0)
random_change = abs(relax(c8, start=start)[1] - fixed[0])
assert random_change < 1e-6


def fit(e, use):
    w = volumes[0] / volumes[use]
    m = np.stack([np.ones_like(w), w, w**(5 / 3)], 1)
    c = np.linalg.lstsq(m, e[use], rcond=None)[0]
    return c[0], c[1] * volumes[0], c


large = np.array([1, 2, 3, 4])
e_inf, slope_fixed, _ = fit(fixed, large)
e_inf_free, slope_free, _ = fit(free, large)
assert abs(e_inf - e_inf_free) < 3e-5

# --- size exponent from box sides in the ratio 1.5
powers = [np.log((e[0] - e[2]) / (e[2] - e[4])) / np.log(1.5)
          for e in (fixed, free)]
assert all(abs(q - 3) < 0.5 for q in powers)

# --- prediction of the largest box from the smaller ones
coef = fit(fixed, np.array([0, 1, 2, 3]))[2]
w = volumes[0] / volumes[4]
held_out = coef @ np.array([1, w, w**(5 / 3)]) - fixed[4]
assert abs(held_out) < 3e-5

# --- two-box extrapolation
two_box = ((volumes[4] * fixed[4] - volumes[3] * fixed[3])
           / (volumes[4] - volumes[3]))
assert abs(two_box - e_inf) < 0.2 * abs(fixed[4] - e_inf)

# --- slopes predicted from dipole, dot response and image sum
c12 = Crystal(12, RADIUS)
M = (relax(c12, eta=0.002)[1] - relax(c12, eta=-0.002)[1]) / 0.004
p = dipoles[-1]
predicted_fixed = M * p * S / 3
predicted_free = M * p * (S + 1 / BULK) / 3
uniform_only = -M * p * g_mean / 3
assert abs(predicted_fixed / slope_fixed - 1) < 0.08
assert abs(predicted_free / slope_free - 1) < 0.08
assert abs(uniform_only / slope_fixed - 1) > 0.2

# --- linear continuum estimate of the isolated central strain
misfit = DOT[0] / A0 - 1
share = BULK * g_mean
e_matrix = BULK_DOT * misfit / (BULK_DOT + BULK * (1 / share - 1))
continuum = A0 * (1 + e_matrix) / DOT[0] - 1
assert abs(continuum / e_inf - 1) < 0.15

# --- same ratio of dot radius to box side, dot 1.5 times larger
scaled = relax(Crystal(18, 1.5 * RADIUS))[1]
assert abs(scaled / fixed[2] - 1) < 0.1

# --- size of neglected effects (rough inputs)
A_C = -5.0                                   # eV per unit volume strain
to_mev = 3000 * A_C
alloy = relax(Crystal(12, RADIUS, 0.7 * DOT + 0.3 * MATRIX))[1] - fixed[2]
REAL_B_PRIME = 4.5
factor = 1 + 0.5 * REAL_B_PRIME * 3 * abs(e_inf)
stiff = relax(Crystal(12, RADIUS, DOT * np.array([1, factor, factor])))[1]
stiff -= fixed[2]
EXPANSION_DIFFERENCE, COOLING = 1.2e-6, 220.0
thermal = abs(e_inf) / misfit * EXPANSION_DIFFERENCE * COOLING
CAP = 20.0
DEPTH, MASS = 0.5, 0.04
bind_radius = np.pi * const.hbar / np.sqrt(
    8 * MASS * const.m_e * DEPTH * const.e) * 1e9

print(f"matrix: a = {A0:.3f} nm, alpha = {MATRIX[1]/EV_NM2:.1f} N/m, "
      f"beta = {MATRIX[2]/EV_NM2:.1f} N/m")
print(f"dot: a = {DOT[0]:.3f} nm, alpha = {DOT[1]/EV_NM2:.1f} N/m, "
      f"beta = {DOT[2]/EV_NM2:.1f} N/m")
print(f"dot radius = {RADIUS:.2f} nm, cations in dot = {dot_cations}")
print(f"lattice misfit = {100*misfit:.3f} %")
print(f"matrix C11, C12, C44 = {C11*GPA:.1f}, {C12*GPA:.1f}, "
      f"{C44*GPA:.1f} GPa")
print(f"bulk modulus: matrix {BULK*GPA:.1f}, dot {BULK_DOT*GPA:.1f} GPa")
print(f"largest elastic response error = {elastic_error:.1e} (relative)")
print(f"model pressure derivative of bulk modulus = {abs(b_prime):.4f}")
print("cells, side nm, atoms, steps, e fixed %, e free %, p eV")
for i, n in enumerate(sizes):
    print(f"{n:3d} {n*A0:7.3f} {8*n**3:6d} {counts[i]:3d} "
          f"{100*fixed[i]:9.5f} {100*free[i]:9.5f} {dipoles[i]:8.3f}")
print(f"change of e from random start = {random_change:.1e}")
print(f"size exponent: fixed {powers[0]:.3f}, free {powers[1]:.3f}")
print(f"fitted limit, fixed boxes = {100*e_inf:.5f} %")
print(f"fitted limit, free boxes = {100*e_inf_free:.5f} %")
print(f"two-box limit (14 and 18 cells) = {100*two_box:.5f} %")
print(f"held-out error at 18 cells = {100*held_out:.6f} % strain")
print(f"mean response g_mean = {g_mean/GPA:.6f} 1/GPa")
print(f"image sum S = {S/GPA:.6f} 1/GPa, S/g_mean = {S/g_mean:.4f}")
print(f"dot response M = {M:.4f}")
print(f"slope fixed: fit {slope_fixed:.5f}, predicted "
      f"{predicted_fixed:.5f} nm^3")
print(f"slope free: fit {slope_free:.5f}, predicted "
      f"{predicted_free:.5f} nm^3")
print(f"slope fixed without anisotropy = {uniform_only:.5f} nm^3")
print(f"linear continuum central strain = {100*continuum:.3f} %")
print(f"e, radius {1.5*RADIUS:.2f} nm in 18 cells = {100*scaled:.4f} %")
print(f"deformation potential (rough) = {A_C:.1f} eV")
print(f"conduction-edge shift at limit = {to_mev*e_inf:.1f} meV")
print(f"edge error, fixed: 8 cells {to_mev*(fixed[0]-e_inf):.2f}, "
      f"18 cells {to_mev*(fixed[4]-e_inf):.2f} meV")
print(f"edge error, free: 8 cells {to_mev*(free[0]-e_inf):.2f}, "
      f"18 cells {to_mev*(free[4]-e_inf):.2f} meV")
print(f"edge change, 30 % matrix cations in dot = {to_mev*alloy:.1f} meV")
print(f"assumed real pressure derivative = {REAL_B_PRIME:.1f}, "
      f"dot stiffness factor = {factor:.3f}")
print(f"edge change from that stiffening = {to_mev*stiff:.1f} meV")
print(f"expansion difference = {EXPANSION_DIFFERENCE:.1e} 1/K, "
      f"cooling = {COOLING:.0f} K")
print(f"edge change from thermal mismatch, size = "
      f"{abs(to_mev)*thermal:.2f} meV")
print(f"surface measure (R/depth)^3 at {CAP:.0f} nm = {(RADIUS/CAP)**3:.1e}")
print(f"binding estimate: depth {DEPTH:.1f} eV, mass {MASS:.2f} m_e, "
      f"least radius {bind_radius:.2f} nm")
print("done: every assertion held")
```

It prints:

```
matrix: a = 0.565 nm, alpha = 41.0 N/m, beta = 9.0 N/m
dot: a = 0.606 nm, alpha = 35.0 N/m, beta = 5.5 N/m
dot radius = 1.30 nm, cations in dot = 201
lattice misfit = 7.257 %
matrix C11, C12, C44 = 120.4, 56.6, 52.2 GPa
bulk modulus: matrix 77.9, dot 60.8 GPa
largest elastic response error = 4.5e-05 (relative)
model pressure derivative of bulk modulus = 0.0000
cells, side nm, atoms, steps, e fixed %, e free %, p eV
  8   4.520   4096  12  -3.35153  -2.73291  822.055
 10   5.650   8000  12  -3.21497  -2.90061  825.889
 12   6.780  13824  12  -3.15425  -2.97295  827.533
 14   7.910  21952  12  -3.12330  -3.00932  828.358
 18  10.170  46656  12  -3.09538  -3.04184  829.094
change of e from random start = 4.0e-09
size exponent: fixed 2.982, free 3.079
fitted limit, fixed boxes = -3.07052 %
fitted limit, free boxes = -3.07043 %
two-box limit (14 and 18 cells) = -3.07058 %
held-out error at 18 cells = 0.000049 % strain
mean response g_mean = 0.007424 1/GPa
image sum S = -0.005965 1/GPa, S/g_mean = -0.8035
dot response M = 0.9880
slope fixed: fit -0.26190, predicted -0.26096 nm^3
slope free: fit 0.29829, predicted 0.30081 nm^3
slope fixed without anisotropy = -0.32478 nm^3
linear continuum central strain = -3.269 %
e, radius 1.95 nm in 18 cells = -3.1846 %
deformation potential (rough) = -5.0 eV
conduction-edge shift at limit = 460.6 meV
edge error, fixed: 8 cells 42.15, 18 cells 3.73 meV
edge error, free: 8 cells -50.64, 18 cells -4.30 meV
edge change, 30 % matrix cations in dot = -143.3 meV
assumed real pressure derivative = 4.5, dot stiffness factor = 1.207
edge change from that stiffening = -45.8 meV
expansion difference = 1.2e-06 1/K, cooling = 220 K
edge change from thermal mismatch, size = 1.68 meV
surface measure (R/depth)^3 at 20 nm = 2.7e-04
binding estimate: depth 0.5 eV, mass 0.04 m_e, least radius 2.17 nm
done: every assertion held
```
